# Two independent exponents for the Dirac 1s state: verification in Python

```python
"""
Result under test: for the Dirac 1s state of a point charge Z, with one large
function r^g exp(-a r) and one small function r^g exp(-b r), the upper root
E(a,b) of the 2x2 problem has a saddle at a=b=Z, where E = c^2 (g-1).
Symbols: g = sqrt(1-Z^2/c^2); a = Z exp(s+d), b = Z exp(s-d);
x = ln(a/Z), y = ln(b/Z). Hartree atomic units, rest energy subtracted.
Roots are obtained by quadrature of the Dirac operator, not from closed formulas.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar, brentq

c = 1.0 / constants.fine_structure
hartree_keV = constants.physical_constants["Hartree energy in eV"][0] / 1000


def gamma_of(Z):
    return np.sqrt(1 - (Z / c) ** 2)


def exponential(Z, exponent):
    g = gamma_of(Z)
    return lambda r: np.exp(g * np.log(r) - exponent * r)


def zero(r):
    return 0 * r


def radial_grid(smallest, largest):
    """Uniform grid in ln r; returns radii and trapezoid weights."""
    step = 0.05
    r = np.exp(np.arange(-40 - np.log(largest), np.log(45 / smallest), step))
    return r, step * r


def value_and_slope(f, r):
    """Function and derivative by the complex-step method."""
    z = f(r * (1 + 1e-20j))
    return z.real, z.imag / (1e-20 * r)


def apply_dirac(Z, large, small, r):
    P, dP = value_and_slope(large, r)
    Q, dQ = value_and_slope(small, r)
    V = -Z / r
    upper = V * P + c * (-dQ - Q / r)
    lower = c * (dP - P / r) + (V - 2 * c**2) * Q
    return P, Q, upper, lower


def dirac_matrix(Z, a, b):
    r, w = radial_grid(min(a, b), max(a, b))
    basis = [(exponential(Z, a), zero), (zero, exponential(Z, b))]
    data = [apply_dirac(Z, L, S, r) for L, S in basis]
    norm = [np.sqrt(np.sum(w * (p[0]**2 + p[1]**2))) for p in data]
    return np.array([[np.sum(w * (data[i][0] * data[j][2]
                                  + data[i][1] * data[j][3]))
                      / (norm[i] * norm[j]) for j in range(2)]
                     for i in range(2)])


def upper_root(Z, a, b):
    M = dirac_matrix(Z, a, b)
    return np.linalg.eigvalsh((M + M.T) / 2)[1]


def root_sd(Z, s, d):
    return upper_root(Z, Z * np.exp(s + d), Z * np.exp(s - d))


def numerical_derivatives(Z, h=3e-3):
    f = lambda i, j: root_sd(Z, i * h, j * h)
    f0 = f(0, 0)
    grad = np.array([f(1, 0) - f(-1, 0), f(0, 1) - f(0, -1)]) / (2 * h)
    ss = (f(1, 0) - 2 * f0 + f(-1, 0)) / h**2
    dd = (f(0, 1) - 2 * f0 + f(0, -1)) / h**2
    sd = (f(1, 1) - f(1, -1) - f(-1, 1) + f(-1, -1)) / (4 * h**2)
    return grad, np.array([[ss, sd], [sd, dd]])


Z = 71.0
g = gamma_of(Z)
E0 = c**2 * (g - 1)

# Closed matrix elements against quadrature, including hermiticity
for a, b in [(0.6 * Z, 1.7 * Z), (2 * Z, 0.5 * Z), (Z, Z)]:
    W = (-c * (2 * np.sqrt(a * b) / (a + b)) ** (2 * g + 1)
         * ((1 + g) * a + (1 - g) * b) / (2 * g))
    formula = np.array([[-Z * a / g, W], [W, -Z * b / g - 2 * c**2]])
    assert np.allclose(dirac_matrix(Z, a, b), formula, rtol=1e-10, atol=0)

# The upper eigenvector at a=b=Z solves the radial equations at every r
M0 = dirac_matrix(Z, Z, Z)
roots, vectors = np.linalg.eigh((M0 + M0.T) / 2)
ratio = vectors[1, 1] / vectors[0, 1]
assert abs(roots[1] - E0) < 1e-8
assert abs(ratio + Z / (c * (1 + g))) < 1e-10
exact_P = exponential(Z, Z)
exact_Q = lambda r: ratio * exact_P(r)
r_test = np.geomspace(1e-4, 0.2, 60)
P, Q, HP, HQ = apply_dirac(Z, exact_P, exact_Q, r_test)
assert np.max(np.abs(HP - E0 * P) / (P * (c**2 + Z / r_test))) < 1e-10
assert np.max(np.abs(HQ - E0 * Q) / (P * (c**2 + Z / r_test))) < 1e-10

# Gradient and Hessian; tolerance covers the finite-difference truncation
for charge in (1.0, 71.0, 110.0):
    grad, hess = numerical_derivatives(charge)
    expected = np.array([[gamma_of(charge), 1], [1, -2]])
    assert np.max(np.abs(grad)) < 1e-4 * charge**2
    assert np.max(np.abs(hess / charge**2 - expected)) < 1e-3
    assert np.linalg.det(hess) < 0
grad, hess = numerical_derivatives(Z)

# Level directions: the sign of E-E0 changes across each of them
slopes = (g + 2 + np.array([-2, 2]) * np.sqrt(2 * g + 1)) / (4 - g)
x = 1e-3
for slope, inward in zip(slopes, (1, -1)):
    inside = upper_root(Z, Z * np.exp(x),
                        Z * np.exp((slope + 0.05 * inward) * x))
    outside = upper_root(Z, Z * np.exp(x),
                         Z * np.exp((slope - 0.05 * inward) * x))
    assert inside > E0 > outside

# Any error q of the small component, with exact large one, lowers the energy
rng = np.random.default_rng(4)
r, w = radial_grid(0.3 * Z, 4 * Z)
for trial in range(5):
    coef = rng.normal(size=3)
    error = lambda r: sum(k * exponential(Z, m * Z)(r)
                          for k, m in zip(coef, (0.3, 1.5, 4.0)))
    P, Q, HP, HQ = apply_dirac(Z, exact_P, lambda r: exact_Q(r) + error(r), r)
    left = np.sum(w * (P * (HP - E0 * P) + Q * (HQ - E0 * Q)))
    right = np.sum(w * error(r)**2 * (-Z / r - 2 * c**2 - E0))
    assert abs(left - right) < 1e-8 * abs(right) and left < 0
for b in Z * np.geomspace(1e-3, 1e3, 61):
    assert upper_root(Z, Z, b) <= E0 + 1e-8

# Equal exponents: a true minimum at Z
equal = minimize_scalar(lambda s: root_sd(Z, s, 0), bounds=(-1.5, 1.3),
                        method="bounded", options={"xatol": 1e-9})
assert abs(equal.x) < 1e-5 and abs(equal.fun - E0) < 1e-7
for s in np.linspace(-3, 3, 25):
    assert root_sd(Z, s, 0) >= E0 - 1e-8


def best_small(x):
    """Maximize over the small exponent at fixed large exponent."""
    res = minimize_scalar(lambda y: -upper_root(Z, Z * np.exp(x),
                                                Z * np.exp(y)),
                          bounds=(x - 1, x + 1.1), method="bounded",
                          options={"xatol": 1e-9})
    return res.x, -res.fun


for x in np.linspace(-1.2, 1.2, 13):
    assert best_small(x)[1] >= E0 - 1e-7
step = 0.02
(y_plus, e_plus), (y_minus, e_minus) = best_small(step), best_small(-step)
response = (y_plus - y_minus) / (2 * step)
curvature = ((e_plus + e_minus) / 2 - E0) / (Z * step) ** 2
assert abs(response - (g + 2) / (4 - g)) < 5e-3
assert abs(curvature - (2 * g + 1) / (2 * (4 - g))) < 3e-3

# Limits of a hopelessly wrong small exponent at a=Z
far = [upper_root(Z, Z, Z * f) for f in (1e-4, 1e4)]
assert np.allclose(far, -Z**2 / g, rtol=1e-4)

# Rays of fixed b/a: thresholds between rise and collapse at large scale
coupling = lambda d: np.cosh(d) ** (-2 * g) * (1 + g * np.tanh(d))
d_low = brentq(lambda d: coupling(d) - Z / c, -8, 0)
d_high = brentq(lambda d: coupling(d) - Z / c, 0, 8)
for d, outward in ((d_low, -1), (d_high, 1)):
    assert root_sd(Z, np.log(1e4), d + 0.03 * outward) < -1e5
    assert root_sd(Z, np.log(1e4), d - 0.03 * outward) > 1e5
ray = [(f, upper_root(Z, f * Z, 4 * f * Z)) for f in (1, 10, 100, 1000)]
assert all(ray[i + 1][1] < ray[i][1] for i in range(3))
assert ray[-1][1] < -2 * c**2

print(f"Z = {Z:.0f} (hydrogen-like Lu, point nucleus)")
print(f"c = {c:.6f} a.u.;  Z/c = {Z/c:.6f};  gamma = {g:.6f}")
print(f"2c^2 = {2*c**2:.3f} hartree")
print(f"exact E0 = {E0:.4f} hartree = {E0*hartree_keV:.4f} keV")
print("At a = b = Z, matrix elements (hartree):")
print(f"  A = {M0[0,0]:.4f}, D = {M0[1,1]:.4f}, W = {M0[0,1]:.4f}")
print(f"  lower root {roots[0]:.4f}, upper root {roots[1]:.4f} hartree")
print(f"  Q/P = {ratio:.6f}")
print("Hessian in (s,d) / Z^2, finite differences (dimensionless):")
print(f"  ss {hess[0,0]/Z**2:.4f}, sd {hess[0,1]/Z**2:.4f},"
      f" dd {hess[1,1]/Z**2:.4f}")
print(f"  eigenvalues {np.round(np.linalg.eigvalsh(hess)/Z**2, 4)}")
print(f"  det/Z^4 = {np.linalg.det(hess)/Z**4:.4f};"
      f" -(2 gamma+1) = {-(2*g+1):.4f}")
print(f"level directions y/x: {slopes[0]:.4f} and {slopes[1]:.4f}")
factors = (0.5, 0.8, 1.0, 1.25, 2.0)
print("Map of E - E0 (hartree); rows a/Z, columns b/Z:")
print("  a/Z   " + "".join(f"{f:>11.2f}" for f in factors))
for fa in factors:
    row = [upper_root(Z, fa * Z, fb * Z) - E0 for fb in factors]
    print(f"  {fa:4.2f}  " + "".join(f"{v + 0.0:11.2f}"
                                    if abs(v) > 1e-6 else f"{0:11.2f}"
                                    for v in row))
print("Ten per cent changes: E - E0, quadratic form (hartree):")
for name, fa, fb in (("a only", 1.1, 1), ("b only", 1, 1.1),
                     ("both", 1.1, 1.1)):
    x, y = np.log(fa), np.log(fb)
    quad = Z**2 * (g*x*x/8 + (g + 2)*x*y/4 - (4 - g)*y*y/8)
    print(f"  {name}: {upper_root(Z, fa*Z, fb*Z)-E0:.3f}, {quad:.3f}")
print("Maximum over b at fixed a: a/Z, best b/Z, E - E0 (hartree):")
for fa in (0.8, 1.0, 1.25):
    y, e = best_small(np.log(fa))
    print(f"  {fa:.2f}, {np.exp(y):.4f}, {abs(e-E0):.3f}")
print(f"best-b response dy/dx: {response:.4f};"
      f" formula {(g+2)/(4-g):.4f}")
print(f"min-max coefficient of Z^2 x^2: {curvature:.4f};"
      f" formula {(2*g+1)/(2*(4-g)):.4f}")
print(f"a=Z, b/Z=1e-4: E = {far[0]:.3f} hartree")
print(f"a=Z, b/Z=1e4:  E = {far[1]:.3f} hartree")
print(f"limit -Z^2/gamma = {-Z**2/g:.3f} hartree")
print(f"collapse on rays with b/a > {np.exp(-2*d_low):.4f}"
      f" or b/a < {np.exp(-2*d_high):.4f}")
print("Ray b = 4a: a/Z, upper root (hartree):")
for f, e in ray:
    print(f"  {f}, {e:.2f}")
print("all good")
```

Running it gives:

```
Z = 71 (hydrogen-like Lu, point nucleus)
c = 137.035999 a.u.;  Z/c = 0.518112;  gamma = 0.855313
2c^2 = 37557.730 hartree
exact E0 = -2717.0621 hartree = -73.9350 keV
At a = b = Z, matrix elements (hartree):
  A = -5893.7505, D = -43451.4806, W = -11375.4364
  lower root -46628.1690, upper root -2717.0621 hartree
  Q/P = -0.279259
Hessian in (s,d) / Z^2, finite differences (dimensionless):
  ss 0.8553, sd 1.0000, dd -2.0000
  eigenvalues [-2.3154  1.1707]
  det/Z^4 = -2.7106; -(2 gamma+1) = -2.7106
level directions y/x: -0.1391 and 1.9551
Map of E - E0 (hartree); rows a/Z, columns b/Z:
  a/Z          0.50       0.80       1.00       1.25       2.00
  0.50       612.63     527.71     426.94     309.56      76.21
  0.80      -200.06      90.93      37.69    -133.26    -719.15
  1.00      -814.09     -96.97       0.00     -97.13    -816.37
  1.25     -1693.03    -368.98      10.07     125.93    -533.08
  2.00     -4874.75   -1827.96    -406.19     759.40    1650.66
Ten per cent changes: E - E0, quadratic form (hartree):
  a only: 3.721, 4.896
  b only: -17.953, -18.000
  both: 20.985, 19.583
Maximum over b at fixed a: a/Z, best b/Z, E - E0 (hartree):
  0.80, 0.8157, 91.423
  1.00, 1.0000, 0.000
  1.25, 1.2234, 127.279
best-b response dy/dx: 0.9080; formula 0.9080
min-max coefficient of Z^2 x^2: 0.4310; formula 0.4310
a=Z, b/Z=1e-4: E = -5893.750 hartree
a=Z, b/Z=1e4:  E = -5893.750 hartree
limit -Z^2/gamma = -5893.750 hartree
collapse on rays with b/a > 2.5752 or b/a < 0.0691
Ray b = 4a: a/Z, upper root (hartree):
  1, -4877.50
  10, -34952.44
  100, -314583.47
  1000, -3105892.07
all good
```
